**Recoil density of a power-law collision cascade: formula, balance equation and Monte Carlo**

For equal masses, cross section dσ = C E^(−m) T^(−1−m) dT, and no electronic or binding loss, the density of recoils starting at T0 tends to Γ_m E/T0² for E ≫ T0, with Γ_m → 6/π² as m → 0. Here E is the primary energy, T the transferred energy and Ed the displacement threshold. The program asserts that the closed forms of the Mellin kernel and of Γ_m agree with quadrature, and that the m = 0 pole series agrees with a direct grid solution of the balance equation; the largest difference in the recoil number at the compared points is 1.3e-4. It also asserts agreement with a Monte Carlo cascade that uses only the collision law. For a 1 keV silicon recoil and Ed = 15 eV, the series gives 39.56 recoils above threshold and the simulation 39.54 ± 0.03. The corresponding numbers of Frenkel pairs are 28.09 and 28.11 ± 0.02. The output also sizes neglected effects: electronic loss lowers the available energy by 22 %, and a 5 eV binding loss lowers the recoil number by 33 %. It also lists Γ_m at the effective exponent taken from the slope of the ZBL stopping, which is 17 to 27 % below 6/π². This is not an estimate of the change in the recoil density, because the slope of the stopping does not fix the distribution of hard transfers.

## Numerical verification

```python
"""Recoil density of a linear collision cascade with power-law scattering.

Result under test: for dsigma = C E^-m T^-(1+m) dT (equal masses, 0<T<E), no
binding loss and no electronic loss, the mean number of recoils starting in dT0 is
    F(E,T0) dT0 -> Gamma_m E/T0^2 dT0   for E >> T0,
    Gamma_m = m/(psi(1)-psi(1-m)) -> 6/pi^2 as m -> 0.
Symbols: E primary energy, T transferred energy, T0 starting energy of a recoil,
x = E/T0, f(x) = T0*F, N(x) = number of recoils starting above T0,
z = T/E, psi = digamma function, Ed = displacement threshold.
At m = 0: f(x) = (6/pi^2) x + sum_k c_k x^s_k, where psi(s_k) = psi(1), s_k < 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import beta, digamma, polygamma

LEAD = 6 / np.pi**2
EULER = -digamma(1.0)


def gamma_m(m):
    return LEAD if m == 0 else m / (digamma(1.0) - digamma(1.0 - m))


# ---------- kernel of the Mellin-transformed balance, by quadrature ----------
def kernel_quad(s, m):
    def integrand(z):
        return z**(-1 - m) * (-np.expm1(s * np.log1p(-z)) - z**s)
    return quad(integrand, 0, 1, limit=400)[0]


def kernel_slope_quad(m):
    def integrand(z):
        return z**(-1 - m) * (-(1 - z) * np.log1p(-z) - z * np.log(z))
    return quad(integrand, 0, 1, limit=400)[0]


for s in (0.7, 1.0, 2.3):
    assert abs(kernel_quad(s, 0.0) - (digamma(s) + EULER)) < 1e-6
    m = 0.3
    closed = s / m * (beta(1 - m, s) - 1 / (s - m))
    assert abs(kernel_quad(s, m) - closed) < 1e-5
slope0 = kernel_slope_quad(0.0)
assert abs(slope0 - np.pi**2 / 6) < 1e-7
for m in (0.01, 0.1, 1 / 3, 0.5):
    assert abs(1 / ((1 - m) * kernel_slope_quad(m)) - gamma_m(m)) < 1e-5
assert abs(gamma_m(1e-4) - LEAD) < 1e-3


# ---------- pole series at m = 0 (reflection formulas for negative s) ----------
def psi_shifted(s):
    return digamma(1 - s) - np.pi / np.tan(np.pi * s) + EULER


n_poles = 300
poles = np.array([brentq(psi_shifted, -k + 1e-7, -k + 1 - 1e-7, xtol=1e-14)
                  for k in range(1, n_poles + 1)])
psi_prime = (np.pi / np.sin(np.pi * poles))**2 - polygamma(1, 1 - poles)
coef = 1 / (poles * psi_prime)
assert np.all(coef < 0)


def f_series(x):
    return LEAD * x + np.sum(coef * x**poles)


def n_series(x):
    return LEAD * x - 1 + np.sum(coef / poles * x**poles)


# f must vanish at x = 1: the coefficients sum to -6/pi^2 (slow tail integrated)
tail = 0.5 - np.arctan((np.log(n_poles) + EULER) / np.pi) / np.pi
coef_sum = -np.sum(coef) + tail
assert abs(coef_sum - LEAD) < 1e-3
assert abs(n_series(1.0)) < 1e-3


# ---------- direct solution of the balance equation for N(x) at m = 0 ----------
def solve_balance(per_unit, x_max):
    """Product integration: bracket piecewise linear in T, kernel 1/T exact."""
    size = per_unit * x_max
    j = np.arange(2, size + 1)
    w = np.zeros(size + 1)
    w[1] = 2 * np.log(2)
    w[2:] = (j + 1) * np.log((j + 1) / j) - (j - 1) * np.log(j / (j - 1))
    w_sum = np.cumsum(w)
    number = np.zeros(size + 1)
    for i in range(per_unit + 1, size + 1):
        inner = number[1:i]
        gain = np.dot(w[1:i], inner + inner[::-1])
        number[i] = (np.log(i / per_unit) + gain) / w_sum[i - 1]
    return number


x_tests = (2, 5, 20, 39)
grid_error = {}
for per_unit in (100, 200):
    number = solve_balance(per_unit, 40)
    grid_error[per_unit] = max(abs(number[x * per_unit] - n_series(x))
                               for x in x_tests)
assert grid_error[200] < 5e-3 and grid_error[200] < grid_error[100]
density_rows = []
for x, half in ((2, 20), (5, 40), (20, 100)):
    i = x * 200
    f_grid = x * (number[i + half] - number[i - half]) / (2 * half / 200)
    assert abs(f_grid - f_series(x)) < 5e-3
    assert 0 < LEAD * x - f_grid < LEAD * x**poles[0]
    density_rows.append((x, f_grid, f_series(x), LEAD * x))


# ---------- Monte Carlo cascade, using only the collision law ----------
def cascade(x, m, binding, runs, seed):
    """Energies in units of T0. Transfers z < z_cut act as continuous loss."""
    rng = np.random.default_rng(seed)
    z_cut = 1e-3
    span = z_cut**(-m) - 1
    rate = -np.log(z_cut) if m == 0 else span / m
    soft_loss = z_cut**(1 - m) / (1 - m)
    energy, owner = np.full(runs, float(x)), np.arange(runs)
    recoils, replaced, window = np.zeros(runs), np.zeros(runs), np.zeros(runs)
    while energy.size:
        path = rng.exponential(1 / rate, energy.size)
        energy = energy * np.exp(-soft_loss * path)
        r = rng.random(energy.size)
        z = z_cut**r if m == 0 else (1 + r * span)**(-1 / m)
        transfer = energy * z
        start, rest = transfer - binding, energy - transfer
        hit = start > 1
        recoils += np.bincount(owner[hit], minlength=runs)
        replaced += np.bincount(owner[hit & (rest < 1)], minlength=runs)
        window += np.bincount(owner[hit & (start < 1.1)], minlength=runs)
        energy = np.concatenate((rest, start[hit]))
        owner = np.concatenate((owner, owner[hit]))
        alive = energy > 1
        energy, owner = energy[alive], owner[alive]
    return recoils, replaced, window


def mean_error(sample):
    return sample.mean(), sample.std(ddof=1) / np.sqrt(sample.size)


E_eV, Ed_eV, U_eV = 1000.0, 15.0, 5.0
x_ex = E_eV / Ed_eV
runs = 20000
rec, rep, win = cascade(x_ex, 0.0, 0.0, runs, 11)
rec_mc, rec_err = mean_error(rec)
rep_mc, rep_err = mean_error(rep)
win_mc, win_err = mean_error(win)
pair_mc, pair_err = mean_error(rec - rep + 1)
win_formula = n_series(x_ex) - n_series(x_ex / 1.1)
# weight of the replacement source (T > Ed, E-T < Ed) at s = 1, by quadrature
weight = (quad(lambda y: np.log(y) / y**2, 1, 2)[0]
          + quad(lambda y: -np.log1p(-1 / y) / y**2, 2, np.inf)[0])
assert abs(weight - (1 - np.log(2))) < 1e-7
rep_formula = LEAD * (1 - np.log(2)) * x_ex
pair_formula = LEAD * np.log(2) * x_ex
# allowances: five standard errors, plus 0.05 for the decaying x^s_1 terms
assert abs(rec_mc - n_series(x_ex)) < 5 * rec_err + 0.02
assert abs(win_mc - win_formula) < 5 * win_err + 0.01
assert abs(rep_mc - rep_formula) < 5 * rep_err + 0.05
assert abs(pair_mc - pair_formula) < 5 * pair_err + 0.05
third_mc, third_err = mean_error(cascade(x_ex, 1 / 3, 0.0, runs, 12)[0])
third_formula = gamma_m(1 / 3) * x_ex - 1
assert abs(third_mc - third_formula) < 5 * third_err + 0.15
bind_mc, bind_err = mean_error(cascade(x_ex, 0.0, U_eV / Ed_eV, runs, 13)[0])
assert bind_mc < rec_mc

# ---------- sizes of neglected effects for silicon in silicon ----------
Z, A = 14, 28.085
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]


def reduced_energy(energy_eV, screening_in_bohr):
    return energy_eV * screening_in_bohr / (2 * Z**2 * hartree_eV)


# electronic loss: Robinson form of the Lindhard partition
a_lindhard = (9 * np.pi**2 / 128)**(1 / 3) / (np.sqrt(2) * Z**(1 / 3))
eps_l = reduced_energy(E_eV, a_lindhard)
mass_ratio = const.m_e / const.atomic_mass
k_el = (32 / (3 * np.pi) * np.sqrt(mass_ratio) * 2**0.75
        * Z**(1 / 6) * np.sqrt(Z / A))
g_el = 3.4008 * eps_l**(1 / 6) + 0.40244 * eps_l**0.75 + eps_l
damage_eV = E_eV / (1 + k_el * g_el)


# effective exponent of the ZBL potential: nuclear stopping ~ E^(1-2m)
# (this slope does not fix the hard transfers, so Gamma_m at this m does not
# give the size of the error in the recoil density)
def phi_zbl(r):
    return (0.1818 * np.exp(-3.2 * r) + 0.5099 * np.exp(-0.9423 * r)
            + 0.2802 * np.exp(-0.4029 * r) + 0.02817 * np.exp(-0.2016 * r))


def phi_coulomb(r):
    return 1.0 + 0.0 * r


nodes, wts = np.polynomial.legendre.leggauss(80)
w_node, w_wt = (nodes + 1) / 2, wts / 2


def sin2_half_angle(b, eps, phi):
    def radial(r):
        return 1 - phi(r) / (eps * r) - (b / r)**2
    r0 = brentq(radial, 1e-6, b + 1 / eps + 1, xtol=1e-14, rtol=1e-14)
    u = 1 - w_node**2
    root = np.sqrt(1 - phi(r0 / u) * u / (eps * r0) - (b * u / r0)**2)
    angle = np.pi - 2 * b / r0 * np.sum(w_wt * 2 * w_node / root)
    return np.sin(angle / 2)**2


for b in (0.5, 3.0):
    rutherford = 1 / (1 + (2 * 0.3 * b)**2)
    assert abs(sin2_half_angle(b, 0.3, phi_coulomb) - rutherford) < 1e-5
assert abs(phi_zbl(0.0) - 1) < 1e-3


def stopping(eps, count):
    t, wt = np.polynomial.legendre.leggauss(count)
    b = 25 * (t + 1)
    return eps * sum(25 * wi * 2 * bi * sin2_half_angle(bi, eps, phi_zbl)
                     for wi, bi in zip(wt, b))


def effective_m(energy_eV, count=80):
    eps = reduced_energy(energy_eV, 0.8854 / (2 * Z**0.23))
    ratio = stopping(eps * 1.1, count) / stopping(eps / 1.1, count)
    return 0.5 * (1 - np.log(ratio) / np.log(1.21))


m_table = [(en, effective_m(en)) for en in (1000.0, 100.0, 30.0)]
m_shift = max(abs(effective_m(en, 120) - m_en) for en, m_en in m_table)
assert m_shift < 5e-3

radius_nm, atoms_per_nm3 = 3.0, 50.0
atoms = 4 / 3 * np.pi * radius_nm**3 * atoms_per_nm3
thermal_eV = 1.5 * const.k * 300 / const.e

# ---------- printed results ----------
print(f"6/pi^2 = {LEAD:.6f}; slope of kernel at s=1 by quadrature = {slope0:.6f}")
for m in (0.01, 0.1, 1 / 3, 0.5):
    print(f"Gamma_m at m = {m:.3f}: {gamma_m(m):.4f}")
print("first three s_k:", " ".join(f"{v:.4f}" for v in poles[:3]))
print("first three c_k:", " ".join(f"{v:.4f}" for v in coef[:3]))
print(f"sum of |c_k| with tail = {coef_sum:.5f}")
print(f"grid vs series, largest error in N: {grid_error[100]:.1e} (100 per unit), "
      f"{grid_error[200]:.1e} (200 per unit)")
for x, f_grid, f_ser, f_lead in density_rows:
    print(f"T0*F at E/T0 = {x}: grid {f_grid:.4f}, series {f_ser:.4f}, "
          f"leading {f_lead:.4f}")
print(f"Example: E = {E_eV:.0f} eV, Ed = {Ed_eV:.0f} eV, E/Ed = {x_ex:.2f}")
F_lead, F_full = LEAD * E_eV / Ed_eV**2, f_series(x_ex) / Ed_eV
print(f"F at T0 = Ed: leading {F_lead:.4f} per eV, full {F_full:.4f} per eV")
print(f"relative excess of leading form = {F_lead / F_full - 1:.1e}")
print(f"F at T0 = 2 Ed, leading = {LEAD * E_eV / (2 * Ed_eV)**2:.4f} per eV")
print(f"recoils above Ed: series {n_series(x_ex):.3f}, "
      f"Monte Carlo {rec_mc:.3f} +- {rec_err:.3f}")
print(f"recoils from Ed to 1.1 Ed: series {win_formula:.3f}, "
      f"Monte Carlo {win_mc:.3f} +- {win_err:.3f}")
print(f"replacements: formula {rep_formula:.3f}, "
      f"Monte Carlo {rep_mc:.3f} +- {rep_err:.3f}")
print(f"Frenkel pairs with primary: formula {pair_formula:.3f}, "
      f"Monte Carlo {pair_mc:.3f} +- {pair_err:.3f}")
print(f"(6/pi^2) ln 2 = {LEAD * np.log(2):.4f}")
print(f"recoils above Ed at m = 1/3: formula {third_formula:.3f}, "
      f"Monte Carlo {third_mc:.3f} +- {third_err:.3f}")
print(f"Monte Carlo cascades per run = {runs}")
print(f"binding loss {U_eV:.0f} eV: recoils above Ed {bind_mc:.3f} +- "
      f"{bind_err:.3f}, change {100 * (bind_mc / rec_mc - 1):.1f} %")
print(f"electronic loss: damage energy {damage_eV:.0f} eV, "
      f"change {100 * (damage_eV / E_eV - 1):.1f} %")
print(f"Frenkel pairs with damage energy = {pair_formula * damage_eV / E_eV:.1f}")
for en, m_en in m_table:
    print(f"ZBL effective m at {en:.0f} eV = {m_en:.3f}, Gamma_m = "
          f"{gamma_m(m_en):.3f}, change {100 * (gamma_m(m_en) / LEAD - 1):.1f} %")
print(f"shift of effective m with finer quadrature = {m_shift:.1e}")
for ed in (10.0, 20.0):
    print(f"recoils above threshold if Ed = {ed:.0f} eV: {n_series(E_eV / ed):.1f}")
print(f"cascade radius {radius_nm:.0f} nm, {atoms_per_nm3:.0f} atoms per nm3: "
      f"{atoms:.0f} atoms")
print(f"fraction set moving above Ed = {100 * n_series(x_ex) / atoms:.2f} %")
print(f"damage energy per atom in that sphere = {damage_eV / atoms:.3f} eV")
print(f"thermal energy 1.5 kT at 300 K = {thermal_eV:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
6/pi^2 = 0.607927; slope of kernel at s=1 by quadrature = 1.644934
Gamma_m at m = 0.010: 0.6035
Gamma_m at m = 0.100: 0.5627
Gamma_m at m = 0.333: 0.4498
Gamma_m at m = 0.500: 0.3607
first three s_k: -0.5674 -1.6285 -2.6604
first three c_k: -0.1867 -0.0548 -0.0299
sum of |c_k| with tail = 0.60796
grid vs series, largest error in N: 4.8e-04 (100 per unit), 1.3e-04 (200 per unit)
T0*F at E/T0 = 2: grid 1.0646, series 1.0650, leading 1.2159
T0*F at E/T0 = 5: grid 2.9602, series 2.9603, leading 3.0396
T0*F at E/T0 = 20: grid 12.1241, series 12.1240, leading 12.1585
Example: E = 1000 eV, Ed = 15 eV, E/Ed = 66.67
F at T0 = Ed: leading 2.7019 per eV, full 2.7007 per eV
relative excess of leading form = 4.3e-04
F at T0 = 2 Ed, leading = 0.6755 per eV
recoils above Ed: series 39.559, Monte Carlo 39.541 +- 0.027
recoils from Ed to 1.1 Ed: series 3.683, Monte Carlo 3.675 +- 0.013
replacements: formula 12.436, Monte Carlo 12.433 +- 0.024
Frenkel pairs with primary: formula 28.092, Monte Carlo 28.108 +- 0.017
(6/pi^2) ln 2 = 0.4214
recoils above Ed at m = 1/3: formula 28.989, Monte Carlo 29.050 +- 0.024
Monte Carlo cascades per run = 20000
binding loss 5 eV: recoils above Ed 26.397 +- 0.019, change -33.2 %
electronic loss: damage energy 784 eV, change -21.6 %
Frenkel pairs with damage energy = 22.0
ZBL effective m at 1000 eV = 0.339, Gamma_m = 0.447, change -26.5 %
ZBL effective m at 100 eV = 0.253, Gamma_m = 0.490, change -19.4 %
ZBL effective m at 30 eV = 0.221, Gamma_m = 0.505, change -16.9 %
shift of effective m with finer quadrature = 7.9e-12
recoils above threshold if Ed = 10 eV: 59.8
recoils above threshold if Ed = 20 eV: 29.4
cascade radius 3 nm, 50 atoms per nm3: 5655 atoms
fraction set moving above Ed = 0.70 %
damage energy per atom in that sphere = 0.139 eV
thermal energy 1.5 kT at 300 K = 0.0388 eV
ALL CHECKS PASSED
```
